# The Rath-Freeman formula for the average of 1/D over a tetrahedron: test program

```python
# Rath-Freeman formula. D(k) is linear in a tetrahedron, vertex values D_i.
# Claim: P<1/D> = 3 sum_i D_i^2 ln|D_i| / Pi_i, Pi_i = prod_{j!=i}(D_i - D_j);
# <> is the volume average, P the symmetric cut |D|<eps -> 0. It is finite unless
# three D_i vanish. g(x) = <delta(D-x)>; F = x^2 ln|x|/2 obeys F''' = 1/x.
# Application: static free-electron chi0(q) = -4 int d^3k/(2pi)^3 f_k P 1/D,
# D = e(k+q)-e(k). Gaussian units; on the mesh k is in kF and energy in EF.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import xlogy

def prods(D):
    D = np.asarray(D)
    return np.prod(D[..., :, None] - D[..., None, :] + np.eye(4), axis=-1)
def rath_freeman(D):
    D = np.asarray(D, float)
    return 3*np.sum(xlogy(D*D, np.abs(D))/prods(D), axis=-1)
def g_formula(D, x):
    return 3*np.sum(np.maximum(np.asarray(D) - x, 0)**2/prods(D))
F0 = lambda x: xlogy(x*x, abs(x))/2
F1 = lambda x: xlogy(x, abs(x)) + x/2
F2 = lambda x: np.log(abs(x)) + 1.5

# definition side: Gauss rule on the simplex, and geometric plane sections
gx, gw = np.polynomial.legendre.leggauss(30)
gx, gw = (gx + 1)/2, gw/2
U, V, W = np.meshgrid(gx, gx, gx, indexing="ij")
WT = 6*np.einsum("i,j,k->ijk", gw, gw, gw)*(1 - U)**2*(1 - V)
def gauss_avg(f, D):
    l1, l2, l3 = U, (1 - U)*V, (1 - U)*(1 - V)*W
    return np.sum(WT*f(l1*D[0] + l2*D[1] + l3*D[2] + (1 - l1 - l2 - l3)*D[3]))
X0 = np.array([[0, 0, 0], [1.3, .2, .1], [.4, .9, -.3], [.2, .5, 1.1]])
X1 = np.array([[1, 0, 2], [0, .3, 0], [.5, 2, .1], [-1, 1, 1.5]])
volume = lambda X: abs(np.linalg.det(X[1:] - X[0]))/6
def g_geom(X, D, x):
    pts = [X[i] + (x - D[i])/(D[j] - D[i])*(X[j] - X[i])
           for i, j in itertools.combinations(range(4), 2) if (D[i] < x) != (D[j] < x)]
    if len(pts) < 3:
        return 0.0
    grad = np.linalg.solve(X[1:] - X[0], np.array(D[1:]) - D[0])
    n = grad/np.linalg.norm(grad)
    e1 = np.cross(n, [.31, .57, .76]); e1 /= np.linalg.norm(e1)
    p = np.array(pts) - np.mean(pts, axis=0)
    a, b = p@e1, p@np.cross(n, e1)
    o = np.argsort(np.arctan2(b, a)); a, b = a[o], b[o]
    area = abs(np.sum(a*np.roll(b, -1) - b*np.roll(a, -1)))/2
    return area/(np.linalg.norm(grad)*volume(X))
def cut_geom(X, D, eps=0.0):
    edges = sorted({eps} | {abs(d) for d in D if abs(d) > eps})
    f = lambda x: (g_geom(X, D, x) - g_geom(X, D, -x))/x
    return sum(quad(f, lo, hi, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))

# symbolic checks: antiderivative, annihilation, Hermite-Genocchi for powers
t, u, v, w = sp.symbols("t u v w", positive=True)
assert sp.simplify(sp.diff(t**2*sp.log(t)/2, t, 3) - 1/t) == 0
Dr = [sp.Rational(-3, 2), sp.Rational(1, 3), sp.Integer(2), sp.Rational(7, 5)]
dd = lambda n: sum(a**n/sp.prod([a - b for b in Dr if b != a]) for a in Dr)
assert [dd(n) for n in range(4)] == [0, 0, 0, 1]
lin = u*Dr[0] + v*Dr[1] + w*Dr[2] + (1 - u - v - w)*Dr[3]
for n in range(5):
    exact = sp.integrate(sp.expand(lin**n), (w, 0, 1-u-v), (v, 0, 1-u), (u, 0, 1))
    assert exact == dd(n + 3)*sp.factorial(n)/sp.factorial(n + 3)

# one sign, sign change, zero vertex, two shapes
for D in ([.5, 1.1, 2.5, 1.7], [-.6, -2., -1., -1.4]):
    assert abs(gauss_avg(lambda x: 1/x, D) - rath_freeman(D)) < 1e-10
for D in ([-.3, .1, .2, .5], [-1.2, -.4, .7, 2.], [1., -2., -.5, -3.], [0., -1., .6, 2.]):
    for X in (X0, X1):
        assert abs(cut_geom(X, D) - rath_freeman(D)) < 1e-8
        for x in (-.25, .03, .15, .4):
            assert abs(g_geom(X, D, x) - g_formula(D, x)) < 1e-10

# single-tetrahedron example
Dex = np.array([-.3, .1, .2, .5]); Pi = prods(Dex)
rf, g0, eps = rath_freeman(Dex), g_formula(Dex, 0.0), 0.05
for i in range(4):
    print(f"D_{i+1} = {Dex[i]:.1f} EF, Pi = {Pi[i]:.4f} EF^3, ln|D/EF| = {np.log(abs(Dex[i])):.6f},"
          f" term = {3*Dex[i]**2*np.log(abs(Dex[i]))/Pi[i]:.6f} 1/EF")
print(f"P<1/D> formula = {rf:.6f} 1/EF; plane sections = {cut_geom(X0, Dex):.6f} 1/EF")
print(f"1/(mean D) = {1/Dex.mean():.6f} 1/EF; g(0) = {g0:.6f} 1/EF; -pi g(0) = {-np.pi*g0:.6f} 1/EF")
corr, cut = 6*eps*np.sum(abs(Dex)/Pi), cut_geom(X0, Dex, eps)
assert abs(cut - rf - corr) < 1e-8
print(f"eps = {eps} EF: cut average = {cut:.6f} 1/EF, correction = {corr:.6f} 1/EF")
tiny = 1e-6
asym = cut_geom(X0, Dex, tiny) - quad(lambda x: g_geom(X0, Dex, x)/x, tiny, 2*tiny)[0]
assert abs(asym - (rf - g0*np.log(2))) < 1e-4
print(f"asymmetric cut c = 2: {asym:.4f} 1/EF, shift -g(0) ln 2 = {-g0*np.log(2):.4f} 1/EF")
cplx = lambda eta: 3*np.sum((Dex + 1j*eta)**2*np.log(Dex + 1j*eta)/Pi)
assert abs(gauss_avg(lambda x: 1/(x + .3j), Dex) - cplx(.3)) < 1e-10
assert abs(cplx(1e-8) - (cut_geom(X1, Dex) - 1j*np.pi*g_geom(X1, Dex, 0.0))) < 1e-5

# coincident values
two = lambda a, c, d: 6*(F1(a)/((a-c)*(a-d)) - F0(a)*(1/(a-c) + 1/(a-d))/((a-c)*(a-d))
                         + F0(c)/((c-a)**2*(c-d)) + F0(d)/((d-a)**2*(d-c)))
pairs = lambda a, c: 6*((F1(a) + F1(c))/(a-c)**2 - 2*(F0(a) - F0(c))/(a-c)**3)
three = lambda a, d: 6*(F2(a)/(2*(a-d)) - F1(a)/(a-d)**2 + (F0(a) - F0(d))/(a-d)**3)
for a, c, d in ((.7, 1.5, 2.), (-.4, .3, 1.2), (0., .5, 2.), (0., -.5, 2.)):
    assert abs(cut_geom(X0, [a, a, c, d]) - two(a, c, d)) < 1e-8
    assert abs(cut_geom(X0, [a, a, d, d]) - pairs(a, d)) < 1e-8
    if a != 0:
        assert abs(cut_geom(X0, [a, a, a, d]) - three(a, d)) < 1e-8
print(f"D = (0,0,0.5,2) EF: <1/D> = {two(0., .5, 2.):.6f} 1/EF")

# a face in D = 0, alone and shared by two tetrahedra
for e in (1e-2, 1e-3, 1e-4):
    val = cut_geom(X0, [0., 0., 0., 2.], e)
    assert abs(val - 1.5*(np.log(2/e) - 2*(1 - e/2) + (1 - e*e/4)/2)) < 1e-7
    print(f"D = (0,0,0,2) EF, eps = {e:.0e} EF: cut average = {val:.5f} 1/EF")
base, A = [[0, 0, 0], [1, 0, 0], [0, 1, 0]], 0.5
Xu, Xd = np.array(base + [[.2, .3, 2.]]), np.array(base + [[.6, .1, -.5]])
pair = lambda su, sd, e: (volume(Xu)*cut_geom(Xu, [0., 0., 0., 2*su], e)
                          + volume(Xd)*cut_geom(Xd, [0., 0., 0., -.5*sd], e))
assert abs(pair(1, 1, 1e-5) - A*np.log(4)) < 1e-4
assert abs(pair(1, 2, 1e-6) - pair(1, 2, 1e-5) - A*(1 - .5)*np.log(10)) < 1e-4
print(f"shared face A = {A} kF^2, heights 2 and 0.5 kF, slopes 1,1 EF/kF:"
      f" integral = {pair(1, 1, 1e-5):.4f} kF^3/EF")
print(f"slopes 1,2 EF/kF: eps 1e-5 EF {pair(1, 2, 1e-5):.4f}, eps 1e-6 EF {pair(1, 2, 1e-6):.4f} kF^3/EF")

# round-off and the series about the mean
errs = {}
for s in (1e-1, 1e-3, 1e-5):
    D = 2 + s*np.array([0., 1., 2., 4.]); m = D.mean(); dl = D - m
    ref, ser = gauss_avg(lambda x: 1/x, D), 1/m + np.sum(dl**2)/(20*m**3)
    errs[s] = abs(rath_freeman(D) - ref)
    assert abs(ser - ref) < 0.05*np.max(abs(dl))**3/m**4 + 1e-13
    print(f"D = 2+s(0,1,2,4) EF, s = {s:.0e}: |error| formula {errs[s]:.1e}, series {abs(ser-ref):.1e} 1/EF")
assert errs[1e-1] < 1e-10 and errs[1e-5] > 1e-3

def occupied(P, E, level):
    # P[n,4,(x,y,z,D)]; returns volume and integral of P 1/D over the part with E < level
    o = np.argsort(E, axis=1)
    E, P = np.take_along_axis(E, o, 1), np.take_along_axis(P, o[:, :, None], 1)
    below, subs = np.sum(E < level, axis=1), []
    for nb in (1, 2, 3, 4):
        p, e = P[below == nb], E[below == nb]
        c = lambda i, j: p[:, i] + ((level - e[:, i])/(e[:, j] - e[:, i]))[:, None]*(p[:, j] - p[:, i])
        if nb == 4:
            subs.append(p)
        elif nb == 1:
            subs.append(np.stack([p[:, 0], c(0, 1), c(0, 2), c(0, 3)], 1))
        else:
            r = ([p[:, 0], c(0, 2), c(0, 3), p[:, 1], c(1, 2), c(1, 3)] if nb == 2 else
                 [p[:, 0], p[:, 1], p[:, 2], c(0, 3), c(1, 3), c(2, 3)])
            subs += [np.stack(r[i:i + 4], 1) for i in range(3)]
    T = np.concatenate(subs)
    vol = np.abs(np.linalg.det(T[:, 1:, :3] - T[:, :1, :3]))/6
    return vol.sum(), np.sum(vol*rath_freeman(T[:, :, 3]))
P1, E1 = np.column_stack([X0, Dex])[None], np.array([[.9, .1, 1.6, .55]])
for lev in (.3, .7, 1.2):
    (va, ia), (vb, ib) = occupied(P1, E1, lev), occupied(P1, -E1, -lev)
    frac = quad(lambda x: g_geom(X0, E1[0], x), .1, lev, points=[.55, .9][:int(lev > .55) + int(lev > .9)] or None)[0]
    assert abs(va/volume(X0) - frac) < 1e-8 and abs(ia + ib - volume(X0)*rf) < 1e-9

theta, phi = 1.0, 0.5
qhat = np.array([np.sin(theta)*np.cos(phi), np.sin(theta)*np.sin(phi), np.cos(theta)])
def mesh(n, q):
    h, r = 1.1/n, np.arange(-n, n)
    corner = np.stack(np.meshgrid(r, r, r, indexing="ij"), -1).reshape(-1, 1, 3)
    tot = np.zeros(2)
    for perm in itertools.permutations(range(3)):
        k = h*(corner + np.vstack([np.zeros(3), np.cumsum(np.eye(3)[list(perm)], axis=0)]))
        E = np.sum(k*k, axis=2); keep = E.min(axis=1) < 1
        k, E = k[keep], E[keep]
        tot += occupied(np.concatenate([k, (2*q*(k@qhat) + q*q)[:, :, None]], 2), E, 1.0)
    return h, tot[0], tot[1]
L = lambda x: .5 + (1 - x*x)/(4*x)*np.log(abs((1 + x)/(1 - x)))
sphere = lambda R, q: np.pi*R*L(q/(2*R))   # int over |k|<R of P 1/(2k.q+q^2)
assert abs(quad(lambda z: np.pi*(1 - z*z)/2, -1, 1, weight="cauchy", wvar=-.5)[0] - sphere(1, 1)) < 1e-9
assert abs(quad(lambda z: np.pi*(1 - z*z)/(6*z + 9), -1, 1)[0] - sphere(1, 3)) < 1e-9

hbar, me, qe, eV = sc.hbar*1e7, sc.m_e*1e3, sc.e*sc.c*10, sc.e*1e7
a0 = hbar**2/(me*qe**2)
assert abs(a0/(sc.physical_constants["Bohr radius"][0]*100) - 1) < 1e-8
rs = 4.0
kF = (9*np.pi/4)**(1/3)/(rs*a0); EF = (hbar*kF)**2/(2*me); N0 = me*kF/(np.pi*hbar)**2
assert abs(rath_freeman(Dex*EF)*EF - rf) < 1e-9
print(f"hbar = {hbar:.6e} erg s, m = {me:.6e} g, e = {qe:.6e} esu")
print(f"rs = {rs}, a0 = {a0:.6e} cm, kF = {kF:.6e} 1/cm, EF = {EF:.6e} erg")
print(f"example P<1/D> = {rf/EF:.6e} 1/erg")
print(f"q direction: theta = {theta} rad, phi = {phi} rad, unit vector {np.round(qhat, 4)}")
print(f"m kF/(pi hbar)^2 = {N0:.6e} 1/(erg cm^3), 4 pi e^2/kF^2 = {4*np.pi*qe**2/kF**2:.6e} erg cm^3")
for q, ns in ((1.0, (8, 16, 32)), (3.0, (16,))):
    chi_ex, vq = -N0*L(q/2), 4*np.pi*qe**2/(q*kF)**2
    print(f"q = {q} kF: L = {L(q/2):.6f}, chi0 = {chi_ex:.6e} 1/(erg cm^3), eps(q) = {1-vq*chi_ex:.6f}")
    for n in ns:
        h, vol, integral = mesh(n, q)
        chi, R = -4/(2*np.pi)**3*kF**3/EF*integral, np.sqrt(1 - h*h/2)
        err, pred = chi/chi_ex - 1, sphere(R, q)/sphere(1, q) - 1
        verr, vpred = vol/(4*np.pi/3) - 1, R**3 - 1
        if n >= 16:   # tolerance: the surface samples the periodic interpolation error unevenly
            assert abs(err/pred - 1) < 0.4 and abs(verr/vpred - 1) < 0.1
        print(f" n = {n}, h = {h:.5f} kF: integral = {integral:.6f} kF^3/EF, L_mesh = {-chi/N0:.6f}")
        print(f"  chi0 = {chi:.5e} 1/(erg cm^3), eps(q) = {1-vq*chi:.5f}")
        print(f"  rel. error chi0 {err:.2e} (pred. {pred:.2e}), volume {verr:.2e} (pred. {vpred:.2e})")
    if q == 1.0:
        assert abs(err) < 1e-3
        print(f" chi0(q = kF): exact {chi_ex*eV*1e-24:.6e}, finest mesh {chi*eV*1e-24:.6e} 1/(eV A^3)")
print("no test failed")
```

It prints:

```
D_1 = -0.3 EF, Pi = -0.1600 EF^3, ln|D/EF| = -1.203973, term = 2.031704 1/EF
D_2 = 0.1 EF, Pi = 0.0160 EF^3, ln|D/EF| = -2.302585, term = -4.317347 1/EF
D_3 = 0.2 EF, Pi = -0.0150 EF^3, ln|D/EF| = -1.609438, term = 12.875503 1/EF
D_4 = 0.5 EF, Pi = 0.0960 EF^3, ln|D/EF| = -0.693147, term = -5.415212 1/EF
P<1/D> formula = 5.174648 1/EF; plane sections = 5.174648 1/EF
1/(mean D) = 8.000000 1/EF; g(0) = 1.687500 1/EF; -pi g(0) = -5.301438 1/EF
eps = 0.05 EF: cut average = 4.049648 1/EF, correction = -1.125000 1/EF
asymmetric cut c = 2: 4.0049 1/EF, shift -g(0) ln 2 = -1.1697 1/EF
D = (0,0,0.5,2) EF: <1/D> = 2.772589 1/EF
D = (0,0,0,2) EF, eps = 1e-02 EF: cut average = 5.71246 1/EF
D = (0,0,0,2) EF, eps = 1e-03 EF: cut average = 9.15285 1/EF
D = (0,0,0,2) EF, eps = 1e-04 EF: cut average = 12.60538 1/EF
shared face A = 0.5 kF^2, heights 2 and 0.5 kF, slopes 1,1 EF/kF: integral = 0.6931 kF^3/EF
slopes 1,2 EF/kF: eps 1e-5 EF 2.8498, eps 1e-6 EF 3.4255 kF^3/EF
D = 2+s(0,1,2,4) EF, s = 1e-01: |error| formula 2.4e-13, series 3.1e-06 1/EF
D = 2+s(0,1,2,4) EF, s = 1e-03: |error| formula 6.4e-07, series 5.8e-12 1/EF
D = 2+s(0,1,2,4) EF, s = 1e-05: |error| formula 1.7e-01, series 3.9e-16 1/EF
hbar = 1.054572e-27 erg s, m = 9.109384e-28 g, e = 4.803205e-10 esu
rs = 4.0, a0 = 5.291772e-09 cm, kF = 9.066709e+07 1/cm, EF = 5.018023e-12 erg
example P<1/D> = 1.031212e+12 1/erg
q direction: theta = 1.0 rad, phi = 0.5 rad, unit vector [0.7385 0.4034 0.5403]
m kF/(pi hbar)^2 = 7.524655e+33 1/(erg cm^3), 4 pi e^2/kF^2 = 3.526734e-34 erg cm^3
q = 1.0 kF: L = 0.911980, chi0 = -6.862332e+33 1/(erg cm^3), eps(q) = 3.420162
 n = 8, h = 0.13750 kF: integral = 2.846321 kF^3/EF, L_mesh = 0.906012
  chi0 = -6.81743e+33 1/(erg cm^3), eps(q) = 3.40433
  rel. error chi0 -6.54e-03 (pred. -5.71e-03), volume -1.40e-02 (pred. -1.41e-02)
 n = 16, h = 0.06875 kF: integral = 2.860772 kF^3/EF, L_mesh = 0.910612
  chi0 = -6.85204e+33 1/(erg cm^3), eps(q) = 3.41653
  rel. error chi0 -1.50e-03 (pred. -1.42e-03), volume -3.55e-03 (pred. -3.54e-03)
 n = 32, h = 0.03438 kF: integral = 2.864009 kF^3/EF, L_mesh = 0.911642
  chi0 = -6.85980e+33 1/(erg cm^3), eps(q) = 3.41927
  rel. error chi0 -3.70e-04 (pred. -3.56e-04), volume -8.84e-04 (pred. -8.86e-04)
 chi0(q = kF): exact -1.099467e-02, finest mesh -1.099060e-02 1/(eV A^3)
q = 3.0 kF: L = 0.164700, chi0 = -1.239314e+33 1/(erg cm^3), eps(q) = 1.048564
 n = 16, h = 0.06875 kF: integral = 0.515430 kF^3/EF, L_mesh = 0.164066
  chi0 = -1.23454e+33 1/(erg cm^3), eps(q) = 1.04838
  rel. error chi0 -3.85e-03 (pred. -3.85e-03), volume -3.55e-03 (pred. -3.54e-03)
no test failed
```
